# Attachment length of a step with altered nearby diffusivity, and step bunching: verification in Python

```python
"""
Result under test: a step in local equilibrium, with diffusivity Ds within s/2
of it and Dt elsewhere, acts on the terrace as a boundary with attachment length
    d = (s/2) (Dt/Ds - 1),
negative for Ds > Dt (equal equilibrium coverages, fast step reaction).
Consequence under test: with drift f = force/kT along +x (down the stairs),
terrace flux J = Dt c f l/(l+2d), and a step train of spacing l bunches
only if f*d > 0, at rate  Omega*L*(J' - kappa*L),  L = 2(1-cos(phase)).
Symbols: c equilibrium adatom coverage, Omega area per atom, G/l^2 repulsion
energy per length between neighbouring steps only, k0 step reaction rate, tau adatom lifetime.
Units: nm, s, eV, K.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import k as k_joule, e as e_charge

KB = k_joule / e_charge            # eV/K
T = 1200.0                         # K
KT = KB * T
FIELD_V_CM = 5.0
CHARGE = 0.1                       # effective charge in units of e
F_ABS = CHARGE * FIELD_V_CM * 1e-7 / KT   # 1/nm
D_T = 1e10                         # nm^2/s
C_EQ = 0.1                         # 1/nm^2
OMEGA = 0.1                        # nm^2
G_REP = 0.05                       # eV nm
S = 2.0                            # nm
HALF = S / 2
L0 = 50.0                          # nm
TAU = 10.0                         # s
N_STEPS = 30


def attachment_length(R):
    """R = Dt/Ds."""
    return HALF * (R - 1)


# ---- boundary law from direct integration (units with Dt = 1, c_eq = 1) ----
def extrapolated_coverage(R, f, flux0, source, side):
    """Integrate out through the near zone, then back with terrace diffusivity."""
    def rhs(diffusivity):
        return lambda x, c: f * c - (flux0 + source * x) / diffusivity
    opts = dict(rtol=1e-11, atol=1e-13)
    edge, far = side * HALF, side * 3 * HALF
    c = solve_ivp(rhs(1 / R), (0, edge), [1.0], **opts).y[:, -1]
    c = solve_ivp(rhs(1.0), (edge, far), c, **opts).y[:, -1]
    return solve_ivp(rhs(1.0), (far, 0), c, **opts).y[0, -1]


for R in (0.2, 0.6, 5.0):
    for side in (1, -1):
        flux = -0.3
        jump = extrapolated_coverage(R, 0.0, flux, 0.0, side) - 1
        gradient_away = -flux * side
        assert abs(jump / gradient_away - attachment_length(R)) < 1e-7
        for f in (0.4, -0.7):
            jump = extrapolated_coverage(R, f, flux, 0.0, side) - 1
            law = -flux * (R - 1) * (1 - np.exp(-f * side * HALF)) / f
            assert abs(jump - law) < 1e-7
        source = 0.2
        jump = extrapolated_coverage(R, 0.0, flux, source, side) - 1
        gradient_mid = -(flux + source * side * HALF / 2) * side
        assert abs(jump - attachment_length(R) * gradient_mid) < 1e-7


# ---- lattice master equation: near zone with its own binding and barrier ----
def lattice_attachment_length(speed, gamma, m=4, n=24):
    """speed = Ds/Dt, gamma = near/terrace equilibrium coverage; energies in kT."""
    a = HALF / m
    site = np.where(np.arange(n + 1) < m, -np.log(gamma), 0.0)
    saddle_near = 2.0 - np.log(gamma) - np.log(speed)
    saddle = np.where(np.arange(n) < m, saddle_near, 2.0)
    W = np.zeros((n + 1, n + 1))
    for i in range(n):
        right = np.exp(site[i] - saddle[i])
        left = np.exp(site[i + 1] - saddle[i])
        W[i, i] -= right
        W[i + 1, i] += right
        W[i + 1, i + 1] -= left
        W[i, i + 1] += left
    b = np.zeros(n + 1)
    W[0], W[n] = 0, 0
    W[0, 0] = W[n, n] = 1
    b[0], b[n] = np.exp(-site[0]), 1.5
    coverage = np.linalg.solve(W, b)
    x = a * np.arange(n + 1)
    slope, intercept = np.polyfit(x[m + 1:], coverage[m + 1:], 1)
    return (intercept - 1) / slope


for speed, gamma in ((5, 1), (0.5, 1), (2, 0.25), (1, 4)):
    law = HALF * (1 / (gamma * speed) - 1)
    assert abs(lattice_attachment_length(speed, gamma) - law) < 1e-8
d_lattice_flip = lattice_attachment_length(2, 0.25)
assert d_lattice_flip > 0          # faster diffusion, yet positive length


# ---- terrace flux from the discretized drift-diffusion equation ----
def terrace_flux(l, R, f, dev_left=0.0, dev_right=0.0, q=1.0, k0=None):
    """dev = step coverage minus C_EQ; q = near-step force / terrace force."""
    nodes = np.concatenate((np.linspace(0, HALF, 5),
                            np.linspace(HALF, l - HALF, 17)[1:],
                            np.linspace(l - HALF, l, 5)[1:]))
    w = np.diff(nodes)
    mid = (nodes[1:] + nodes[:-1]) / 2
    near = (mid < HALF) | (mid > l - HALF)
    D = np.where(near, 1 / R, 1.0)
    drift = D * np.where(near, q * f, f)
    a, b, known = D / w + drift / 2, D / w - drift / 2, drift * C_EQ
    if k0 is not None:             # reaction at each end in series
        r = k0 / D_T
        a, b, known = np.r_[r, a, r], np.r_[r, b, r], np.r_[0, known, 0]
    n = len(a)
    M = np.zeros((n, n))
    i = np.arange(n - 1)
    M[i + 1, i] = a[1:]
    M[i, i] = -b[:-1]
    M[:, -1] = -1.0
    rhs = -known
    rhs[0] -= a[0] * dev_left
    rhs[-1] += b[-1] * dev_right
    return D_T * np.linalg.solve(M, rhs)[-1]


def flux_law(l, d, f):
    return D_T * C_EQ * f * l / (l + 2 * d)


def flux_slope(l, d, f):
    return 2 * d * D_T * C_EQ * f / (l + 2 * d) ** 2


def numerical_slope(R, f, q=1.0):
    h = 0.05
    return (terrace_flux(L0 + h, R, f, q=q)
            - terrace_flux(L0 - h, R, f, q=q)) / (2 * h)


for R in (0.2, 5.0):
    d = attachment_length(R)
    for l in (5.0, 20.0, 50.0):
        assert np.isclose(terrace_flux(l, R, F_ABS), flux_law(l, d, F_ABS),
                          rtol=1e-6)
        k0 = 8e9
        assert np.isclose(terrace_flux(l, R, F_ABS, k0=k0),
                          flux_law(l, d + D_T / k0, F_ABS), rtol=1e-6)
    assert np.isclose(numerical_slope(R, F_ABS), flux_slope(L0, d, F_ABS),
                      rtol=1e-4)
    for q in (0.1, 0.9, 1.1, 6.0):
        law = D_T * C_EQ * F_ABS * S * (R - q) / (L0 + 2 * d) ** 2
        assert np.isclose(numerical_slope(R, F_ABS, q), law, rtol=1e-4)
assert abs(numerical_slope(1.0, F_ABS)) < 1e-5 * numerical_slope(5.0, F_ABS)


# ---- growth rates of a ring of steps ----
def terrace_widths(x):
    widths = np.roll(x, -1) - x
    widths[-1] += N_STEPS * L0
    return widths


def step_velocities(x, R, f):
    def energy(y):
        return np.sum(G_REP / terrace_widths(y) ** 2)
    h = 0.05
    mu = np.zeros(N_STEPS)
    for n in range(N_STEPS):
        shift = np.zeros(N_STEPS)
        shift[n] = h
        mu[n] = OMEGA * (energy(x + shift) - energy(x - shift)) / (2 * h)
    dev = C_EQ * np.expm1(mu / KT)
    widths = terrace_widths(x)
    J = np.array([terrace_flux(widths[n], R, f, dev[n], dev[(n + 1) % N_STEPS])
                  for n in range(N_STEPS)])
    return OMEGA * (np.roll(J, 1) - J)


def ring_growth_rates(R, f):
    """Move one step; translation symmetry turns the response into mode rates."""
    x = L0 * np.arange(N_STEPS)
    shift = np.zeros(N_STEPS)
    shift[0] = 0.05
    response = (step_velocities(x + shift, R, f)
                - step_velocities(x - shift, R, f)) / 0.1
    return np.fft.fft(response).real


def repulsion_coefficient(d):
    return 6 * G_REP * OMEGA * D_T * C_EQ / (KT * L0 ** 4 * (L0 + 2 * d))


lam = 2 * (1 - np.cos(2 * np.pi * np.arange(N_STEPS) / N_STEPS))
ring_best = {}
for R in (0.2, 5.0):
    d = attachment_length(R)
    kappa = repulsion_coefficient(d)
    for f in (F_ABS, -F_ABS):
        slope = flux_slope(L0, d, f)
        measured = ring_growth_rates(R, f)
        law = OMEGA * lam * (slope - kappa * lam)
        scale = OMEGA * lam * (abs(slope) + kappa * lam)
        # finite-difference errors are relative to the competing terms
        assert np.all(np.abs(measured - law)[1:] < 1e-3 * scale[1:])
        assert (measured[1:].max() > 0) == (f * d > 0)
        ring_best[(R, np.sign(f))] = measured[1:].max()


def onset(R, f):
    d = attachment_length(R)
    slope, kappa = flux_slope(L0, d, f), repulsion_coefficient(d)
    best = slope / (2 * kappa)
    assert 0 < 2 * best < 4
    period = 2 * np.pi / np.arccos(1 - best / 2)
    shortest = 2 * np.pi / np.arccos(1 - best)
    return d, slope, kappa, best, period, shortest, OMEGA * slope**2 / (4 * kappa)


R_FAST, R_SLOW = 0.2, 5.0
d, slope, kappa, best, period, shortest, rate = onset(R_FAST, -F_ABS)
d2, slope2, kappa2, best2, period2, shortest2, rate2 = onset(R_SLOW, F_ABS)
assert ring_best[(R_FAST, -1.0)] <= rate * 1.001
assert ring_best[(R_SLOW, 1.0)] <= rate2 * 1.001


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


print("INPUTS (round model values)")
show("temperature", T, "K")
show("thermal energy kT", KT, "eV")
show("field", FIELD_V_CM, "V/cm")
show("effective charge", CHARGE, "e")
show("|f| = force/kT", F_ABS, "1/nm")
show("terrace diffusivity Dt", D_T, "nm^2/s")
show("adatom coverage c", C_EQ, "1/nm^2")
show("area per atom Omega", OMEGA, "nm^2")
show("repulsion G", G_REP, "eV nm")
show("near-zone full width s", S, "nm")
show("terrace width l", L0, "nm")
show("adatom lifetime tau", TAU, "s")
print("FAST ZONE, FORCE UPHILL")
show("Dt/Ds", R_FAST)
show("attachment length d", d, "nm")
show("l + 2d", L0 + 2 * d, "nm")
show("flux J", flux_law(L0, d, -F_ABS), "1/(nm s)")
show("flux slope J'", slope, "1/(nm^2 s)")
show("repulsion kappa", kappa, "1/(nm^2 s)")
show("fastest-mode Lambda", best)
show("fastest-mode period", period, "steps")
show("shortest unstable period", shortest, "steps")
show("maximum growth rate", rate, "1/s")
show("growth time", 1 / rate, "s")
show("best rate in 30-step ring", ring_best[(R_FAST, -1.0)], "1/s")
show("same ring, force downhill", ring_best[(R_FAST, 1.0)], "1/s")
print("SLOW ZONE, FORCE DOWNHILL")
show("Dt/Ds", R_SLOW)
show("attachment length d", d2, "nm")
show("flux slope J'", slope2, "1/(nm^2 s)")
show("fastest-mode period", period2, "steps")
show("growth time", 1 / rate2, "s")
show("same zone, force uphill, best rate", ring_best[(R_SLOW, -1.0)], "1/s")
print("LIMITS AND NEGLECTED EFFECTS (fast zone)")
show("least k0 for negative d, impermeable steps", D_T / (HALF * (1 - R_FAST)), "nm/s")
show("d for Ds=2Dt, gamma=0.25 (lattice)", d_lattice_flip, "nm")
show("drift across half zone |f|s/2", F_ABS * HALF)
show("drift across terrace |f|l", F_ABS * L0)
show("retardation rate*l^2/Dt", rate * L0 ** 2 / D_T)
show("sublimation length sqrt(Dt tau)", np.sqrt(D_T * TAU), "nm")
show("boundary-law sublimation term/drift flux", (S / 4) / (TAU * D_T * F_ABS))
show("sublimation effect on J', estimate",
     (L0 ** 2 / (D_T * TAU)) / (2 * abs(d) / L0))
speed_sub = OMEGA * C_EQ * L0 / TAU
show("step speed by sublimation", speed_sub, "nm/s")
show("step-motion/electric drift", speed_sub / (D_T * F_ABS))
show("adatom area fraction Omega*c", OMEGA * C_EQ)
change = numerical_slope(R_FAST, -F_ABS, 1.1) / numerical_slope(R_FAST, -F_ABS) - 1
show("J' change, near force +10%", 100 * change, "%")
barrier_gap = -KT * np.log(R_FAST)
show("barrier gap, equal prefactors", barrier_gap, "eV")
for temp in (T - 100, T + 100):
    ratio = np.exp(-barrier_gap / (KB * temp))
    show(f"d at {temp:.0f} K", attachment_length(ratio), "nm")
print("verified")
```

Output:

```
INPUTS (round model values)
temperature: 1200 K
thermal energy kT: 0.1034 eV
field: 5 V/cm
effective charge: 0.1 e
|f| = force/kT: 4.835e-07 1/nm
terrace diffusivity Dt: 1e+10 nm^2/s
adatom coverage c: 0.1 1/nm^2
area per atom Omega: 0.1 nm^2
repulsion G: 0.05 eV nm
near-zone full width s: 2 nm
terrace width l: 50 nm
adatom lifetime tau: 10 s
FAST ZONE, FORCE UPHILL
Dt/Ds: 0.2
attachment length d: -0.8 nm
l + 2d: 48.4 nm
flux J: -499.5 1/(nm s)
flux slope J': 0.3303 1/(nm^2 s)
repulsion kappa: 0.9591 1/(nm^2 s)
fastest-mode Lambda: 0.1722
fastest-mode period: 15.03 steps
shortest unstable period: 10.55 steps
maximum growth rate: 0.002843 1/s
growth time: 351.7 s
best rate in 30-step ring: 0.002843 1/s
same ring, force downhill: -0.001627 1/s
SLOW ZONE, FORCE DOWNHILL
Dt/Ds: 5
attachment length d: 4 nm
flux slope J': 1.15 1/(nm^2 s)
fastest-mode period: 7.179 steps
growth time: 24.21 s
same zone, force uphill, best rate: -0.005178 1/s
LIMITS AND NEGLECTED EFFECTS (fast zone)
least k0 for negative d, impermeable steps: 1.25e+10 nm/s
d for Ds=2Dt, gamma=0.25 (lattice): 1 nm
drift across half zone |f|s/2: 4.835e-07
drift across terrace |f|l: 2.418e-05
retardation rate*l^2/Dt: 7.108e-10
sublimation length sqrt(Dt tau): 3.162e+05 nm
boundary-law sublimation term/drift flux: 1.034e-05
sublimation effect on J', estimate: 7.812e-07
step speed by sublimation: 0.05 nm/s
step-motion/electric drift: 1.034e-05
adatom area fraction Omega*c: 0.01
J' change, near force +10%: 12.5 %
barrier gap, equal prefactors: 0.1664 eV
d at 1100 K: -0.8272 nm
d at 1300 K: -0.7736 nm
verified
```
